Element chemical potentials and competing phases: choosing them by Gibbs minimisation

**The setting and the result**

When the formation energy of a surface, adsorbate or defect is evaluated from electronic-structure energies, the user must supply one chemical potential μ_i per element. The cost of a change that adds ν_i atoms of element i is

ΔG = G_after − G_before − Σ_i ν_i μ_i.

For growth at equilibrium the μ_i are not free inputs. They follow from the feed, the temperature T and the pressure p. Write μ_i = μ_i^ref + kT λ_i, where μ_i^ref is the free energy per atom of a reference form of the element. At the minimum of the Gibbs energy the element potentials λ_i satisfy

x_j = exp(a_j·λ − g_j) for every gas species j, with Σ_j x_j = 1,

s_c = g_c − B_c·λ ≥ 0, m_c ≥ 0, m_c s_c = 0 for every pure condensed phase c.

Here x_j is a mole fraction, m_c an amount, and a_ji and B_ci count atoms of element i. The quantity s_c is called the slack. A phase with s_c > 0 must be absent. A phase with s_c = 0 may be present, but need not be.

**Conventions and assumptions**

The gas is ideal, the condensed phases are pure, T and p are fixed, and the system is closed. Gas amounts are n_j, with N = Σn_j. For a condensed phase g_c = G_c/kT, where G_c is the free energy per formula unit measured from the references. For a gas g_j = G_j/kT + ln(p/p°), with p° = 1 bar. The function to minimise is

Γ = Σ_j n_j (g_j + ln x_j) + Σ_c m_c g_c, x_j = n_j/N,

subject to nonnegative amounts and the atom balances

b_i = Σ_j n_j a_ji + Σ_c m_c B_ci.

With amounts in mol, Γ is in mol, and RTΓ is the Gibbs energy. Changing the references adds a constant, fixed by b, to the total energy, so the equilibrium amounts do not change. The same references must be used for every species.

Three further conditions are assumed: the equilibrium state contains some gas, some feasible state has all amounts positive, and the table of atom counts has full column rank. The third fails for pure ligand exchange, which is treated below.

**Why positive slack forbids a phase**

Take any feasible state and any λ. Multiply each atom balance by λ_i, sum over i, and subtract the result from Γ:

Γ − b·λ = Σ_j n_j (ln x_j + g_j − a_j·λ) + Σ_c m_c (g_c − B_c·λ).

With q_j = exp(a_j·λ − g_j) this becomes

Γ − b·λ = N Σ_j x_j ln(x_j/q_j) + Σ_c m_c s_c.

Let Z = Σq_j and P_j = q_j/Z. Then

Σ_j x_j ln(x_j/q_j) = D − ln Z, D = Σ_j x_j ln(x_j/P_j).

Since ln u ≤ u − 1, we have −D = Σx_j ln(P_j/x_j) ≤ Σ(P_j − x_j) ≤ 0, where the sums run over x_j > 0. Thus D ≥ 0. Since ln u = u − 1 only at u = 1, equality holds only when x_j = P_j for every j.

Now restrict λ to Z ≤ 1 and all s_c ≥ 0. Every term on the right is then nonnegative, so b·λ is a lower bound on Γ for every feasible state. If a state and a λ satisfy the conditions stated at the start, the right side vanishes and the state is a global minimum.

Let λ* be such an optimal set. Every minimiser has zero gap, so each term vanishes separately. This gives m_c s_c = 0 in every minimiser. With gas present, N > 0, it also gives D = 0 and ln Z = 0, so x_j = P_j = q_j, which is the exponential law. For states that are not minimisers,

m_c ≤ (Γ − Γ_min)/s_c when s_c > 0.

**Existence, and a way to compute the potentials**

Let C be the number of condensed phases and L = −ln Z. For τ > 0 maximise

Φ(λ) = b·λ + τ [ln L + Σ_c ln s_c]

over L > 0, s_c > 0. This region is not empty, because making all λ_i very negative satisfies every inequality. The function is concave: ln Z is convex, s_c is linear, and the logarithm of a positive concave function is concave.

To show that a maximum exists, apply the gap identity to the feasible state with all amounts positive, marked ⁰:

Φ = Γ⁰ − N⁰D⁰ − (N⁰L − τ ln L) − Σ_c (m_c⁰ s_c − τ ln s_c).

Each bracket is bounded below and grows without limit as its variable goes to zero or infinity. Where Φ exceeds a given value, L and s_c therefore stay within positive finite limits and D⁰ stays bounded. Since all x_j⁰ > 0, bounded D⁰ keeps every ln P_j finite. All a_j·λ and B_c·λ are then bounded, and by full rank so is λ. A maximum is attained inside the region.

There the gradient vanishes. Using ∂ln Z/∂λ_i = Σ_j P_j a_ji,

b_i = (τ/L) Σ_j P_j a_ji + Σ_c (τ/s_c) B_ci.

This is the atom balance for the state N = τ/L, n_j = N P_j, m_c = τ/s_c. For that state D = 0, so its gap is

Γ − b·λ = N L + Σ_c m_c s_c = (1 + C) τ.

Each product m_c s_c equals τ and tends to zero with it. Feasible amounts are bounded, because every species contains atoms, so Γ_min exists and b·λ ≥ Γ_min − (1 + C)τ. Applied again to the positive state, the identity bounds N⁰D⁰ + N⁰L + Σm_c⁰s_c, and hence λ, as τ → 0. A limit point λ* exists. It satisfies the inequalities and has b·λ* = Γ_min.

A starting point comes from a linear program: maximise b·λ with a_j·λ ≤ g_j − ln J for the J gases and B_c·λ ≤ g_c. Each q_j is then at most 1/J, so Z ≤ 1. Subtracting 1 from every λ_i makes all inequalities strict. Newton steps, shortened when they would leave the region or fail to raise Φ, follow the maximum as τ is reduced. The matrix they need is minus the second derivative of Φ/τ,

H = v vᵀ/L² + (Σ_j P_j a_j a_jᵀ − v vᵀ)/L + Σ_c B_c B_cᵀ/s_c², v = Σ_j P_j a_j.

At small τ, phases with m_c > s_c are selected as present. For these, the atom balances with n_j = N q_j, together with Z = 1 and s_c = 0, are solved for λ, N and m_c by Newton's method. The answer is accepted if N and the selected m_c are positive and all other slacks are nonnegative. The selection is ambiguous when a phase has both zero amount and zero slack, which happens on a phase boundary.

**What the numbers λ_i and s_c mean**

The inequalities on λ* do not contain b. Hence b′·λ* is a lower bound for any other feed b′, and

Γ_min(b + δ) − Γ_min(b) ≥ δ·λ*.

Where Γ_min is differentiable, using both δ and −δ gives λ_i = ∂Γ_min/∂b_i. Forcing ε mol of phase c into the product costs

Γ_min(b − εB_c) + ε g_c − Γ_min(b) ≥ ε s_c,

with equality to first order in ε where Γ_min is differentiable. So kT s_c is the free energy per formula unit needed to insert an absent phase.

**Worked case: trimethylaluminium and water**

Let 2 mol of trimethylaluminium, Al(CH3)3 or TMA, react with w mol of water at 500 K and 1 Torr, where kT = 0.04309 eV. The references are Al metal, graphite, and H2 and O2 at 1 bar and the same temperature. The formation energies are rough typical inputs, not computed electronic energies. At 500 K they give, in eV, −2.27 for H2O, −0.35 for CH4, −4.115 for CO2, −15.40 for Al2O3, −8.76 for AlOOH and −2.00 for Al4C3. The AlOOH value is set from the Al2O3 and H2O values by a rough enthalpy of 0.6 eV and entropy of 1.5 meV/K for 2 AlOOH → Al2O3 + H2O(g). The full list is in the numerical output.

At w = 15 the potentials kTλ are −4.3262 (Al), −2.2492 (O), −0.0177 (C) and −0.1707 eV (H). For alumina,

2(−4.3262) + 3(−2.2492) = −15.400 eV,

which equals its free energy, so its slack is zero and 1 mol is present. For the hydroxide,

s kT = −8.76 − (−4.3262 − 2 × 2.2492 − 0.1707) = 0.235 eV,

so with these inputs AlOOH must be absent. The slacks of graphite, Al metal and Al4C3 are 0.018, 4.33 and 15.36 eV. As a test of the meaning of slack, a direct minimisation of Γ that uses no potentials, with 0.001 mol of Al4C3 forced in, gave a cost of 15.358 eV per formula unit.

At w = 6 graphite appears, in an amount of 1.165 mol. The carbon balance is

4.5927 (CH4) + 0.2418 (CO2) + 0.0005 (CO) + 1.1650 (graphite) = 6.000 mol.

The amounts of methane at w = 6 and w = 15 are nearly equal, while CO2 is 1.172 mol higher at w = 15. The carbon that was graphite at w = 6 is thus balanced almost entirely by CO2 at w = 15. This compares two end states only. In between, methane first rises and then falls, so part of the graphite is first converted to methane.

**The water-poor limit**

At w = 1, alumina, graphite and Al4C3 coexist with gas. Their zero slacks fix three potentials by hand:

kTλ_C = 0,
kTλ_Al = −2.00/4 = −0.50 eV,
kTλ_O = (−15.40 + 2 × 0.50)/3 = −4.80 eV.

The gas is almost entirely H2 and CH4. Dividing the exponential law for CH4 by the square of that for H2 cancels λ_H. With λ_C = 0 and G = 0 for H2,

x_CH4/x_H2² = exp(0.35 eV/kT) p/p° ≈ 4.50.

With x_H2 + x_CH4 = 1 this gives x_H2 ≈ 0.373, in agreement with 2.2953/(2.2953 + 3.8523) from the full solution. The factor p/p° shows why low pressure favours cracking: CH4 → C + 2 H2 makes two gas molecules from one. While these four phases coexist, the potentials do not depend on the dose. They were the same at w = 1 and w = 1.5.

**Finding a phase boundary**

Omit one phase, solve, and evaluate its slack at the resulting potentials. If the slack is nonnegative, the solution also satisfies the conditions of the full problem and the phase can be left out. If it is negative, inserting a little of the phase lowers Γ, provided that the restricted minimum is differentiable. The zero of this slack is the boundary.

For graphite it lies at w = 10.5 mol, or 3.5 times the stoichiometric 3 mol. At this dose graphite has zero slack and zero amount. Direct minimisation found 0.154 mol of graphite 0.5 mol below the boundary and 2 × 10⁻⁷ mol, a numerical residue, 0.5 mol above it.

Negative slack in a trial does not mean that the phase survives. With both oxides left out at w = 15, the trial solid is Al4C3, and the slacks are −7.74 eV for Al2O3 and −3.64 eV for AlOOH. Both are supersaturated, yet AlOOH is absent from the final state, because admitting alumina changes the potentials.

**When ligand exchange is the only chemistry**

Suppose that methane can neither crack nor react with water to form H2 and carbon oxides, and the species are H2O, CH4, TMA, Al2O3, AlOOH and Al4C3. Each of them satisfies

3 n_Al − 2 n_O − 4 n_C + n_H = 0,

where n_i counts atoms. For TMA this reads 3 − 12 + 9 = 0. The atom-count table therefore has rank 3, not 4. Adding κ(3, −2, −4, 1) to the potentials of (Al, O, C, H), for any κ, changes no gas fraction and no slack in this list. It does change the slack of graphite by +4κ and that of Al metal by −3κ. Those slacks have no meaning until a reaction that changes oxidation states is admitted.

The remedy is to drop the hydrogen balance, which the other three imply, and set λ_H = 0. At w = 6 the result is 1 mol Al2O3, 6 mol CH4 and 3 mol H2O, as required by 2 TMA + 3 H2O → Al2O3 + 6 CH4. The AlOOH slack can be checked by hand. Water has mole fraction 1/3, so

μ_H2O = −2.27 + kT ln(p/p°) + kT ln(1/3) = −2.27 − 0.285 − 0.047 = −2.602 eV,

s kT = −8.76 − ½(−15.40 − 2.602) = 0.241 eV.

The same rule applies to surface energies. Replacing the H of a surface OH by Al(CH3)2 adds 3 + 2(−4 + 3) − 1 = 0, so its ΔG is well defined. Removing a neutral oxygen atom adds +2, so its ΔG depends on the arbitrary κ.

**How far to trust an absence**

Compare each slack with the errors of the energies that enter it. The graphite slack of 0.018 eV at w = 15 is smaller than a 0.05 eV error in one molecule, and semilocal functionals can err by more than that. Shifting one formation energy by ±0.05 eV, with the others held fixed, moves the graphite boundary from 10.5 mol to between 6.2 and 19.5 (CH4), 6.4 and 25.2 (H2O), or 7.8 and 15.5 mol (CO2). The absence of graphite at w = 15 is thus not secure, whereas the absence of Al4C3 is.

Other changes, made one at a time, move the boundary as follows:

- 450 K or 550 K: 7.7 or 13.8 mol.
- 10 Torr: 6.6 mol.
- A rough heat-capacity correction, applied as a 0.014 eV shift of CH4 alone, with H2O and CO2 left uncorrected: 12.5 mol. Tabulated 500 K formation free energies taken together (about −0.339 eV for CH4, −1.611 for CO, −4.093 for CO2 and −2.270 for H2O) give 14.2 mol, and a graphite slack at w = 15 of only 0.003 eV.
- Disordered carbon, taken roughly as 0.1 eV above graphite: 3.8 mol.

Gas nonideality is about 6 × 10⁻⁶ relative to the ideal law. For a film held at 1 nm thickness, so that its area grows with its amount, a rough surface energy of 1 J/m² on one face, with a density of 3 g/cm³, raises the free energy of alumina by 0.35 eV per Al2O3. At fixed oxygen potential this raises kTλ_Al by half as much and lowers the AlOOH slack from 0.235 to 0.059 eV. With these inputs alumina remains the product, but the margin is then comparable with errors in the energies, and a second face of the same energy would make the slack negative. The surface energy of AlOOH was left out. The dehydration input also matters. Tabulated data for dehydration to corundum give about 0.78 eV and 1.71 meV/K for boehmite and 0.88 eV and 1.75 meV/K for diaspore. The bulk slacks are then about 0.20 and 0.16 eV, and with one face about +0.02 and −0.02 eV.

**Beside a real reactor**

A temperature of 500 K and a pressure near 1 Torr are typical of alumina deposition from TMA and water. The closed mixture is not: real reactors separate the two doses by purges and use a carrier gas, so w is not a pulse ratio. The assumption that fails most clearly is full equilibrium, since methane leaves such a reactor without cracking or reacting with water. At w = 6, allowing only ligand exchange raises methane from 4.59 to 6 mol and removes all 1.165 mol of graphite. Blocking graphite formation alone gives only 5.42 mol, because methane can still react with water to form CO2 and H2. The calculated graphite is therefore not a forecast of carbon in the film. Hydroxyl groups left by incomplete surface reactions also lie outside the model. Deposited alumina is usually amorphous and lies above the crystal in free energy. The AlOOH slack at w = 15 vanishes if alumina is raised by 2 × 0.235 = 0.47 eV per formula unit relative to AlOOH, so the absence of a hydroxide is not established for such films.

**Guidance for choosing the potentials**

1. Decide which reactions can proceed in the time available. If they conserve oxidation states, use the potentials only for changes that conserve them too.
2. Include every plausible competing phase. The certificate covers the phases supplied, not those forgotten.
3. Take all μ_i from one solution at the stated T, p and feed. Potentials chosen separately can give some phase a negative slack.
4. Take both the reference free energies and the g values from the same level of theory as the surface or defect calculation. Potentials λ_i from tabulated formation energies, added to computed references, need not reproduce the computed energies of the phases present. The PBE energy of H2 + ½O2 → H2O, for example, differs from the experimental value with zero-point energy removed by 0.22 to 0.24 eV in large basis sets (aug-cc-pVTZ, def2-QZVPP) and by 0.38 eV in def2-TZVP.
5. Report the smallest positive slacks. If one is comparable with the energy errors, repeat the calculation with the energies shifted by those errors, so that the case in which the phase appears is covered.

Computed results

```
T = 500 K, p = 1.0 Torr, kT = 0.04309 eV
feed: 2 mol TMA + w mol H2O; stoichiometric w = 3
inputs: name, H (eV), S (meV/K), G at T (eV)
 H2        0.000   0.000    0.0000
 O2        0.000   0.000    0.0000
 H2O      -2.500  -0.460   -2.2700
 CH4      -0.770  -0.840   -0.3500
 CO       -1.100   0.930   -1.5650
 CO2      -4.100   0.030   -4.1150
 C2H6     -0.870  -1.800    0.0300
 C2H4      0.540  -0.550    0.8150
 TMA      -0.800  -2.700    0.5500
 Al        0.000   0.000    0.0000
 C         0.000   0.000    0.0000
 Al2O3   -17.000  -3.200  -15.4000
 AlOOH   -10.050  -2.580   -8.7600
 Al4C3    -2.200  -0.400   -2.0000
w = 1 mol: present C, Al2O3, Al4C3
 gas mol: H2 2.2953, H2O 0.0000, CH4 3.8523, CO 0.0000, CO2 0.0000
 solid mol: Al 0.0000, C 1.1477, Al2O3 0.3333, AlOOH 0.0000, Al4C3 0.3333
 slack eV: Al 0.5000, C 0.0000, Al2O3 0.0000, AlOOH 1.5038, Al4C3 0.0000
 lam Al,O,C,H eV: -0.5000, -4.8000, 0.0000, -0.1638
w = 6 mol: present C, Al2O3
 gas mol: H2 3.2986, H2O 2.5160, CH4 4.5927, CO 0.0005, CO2 0.2418
 solid mol: Al 0.0000, C 1.1650, Al2O3 1.0000, AlOOH 0.0000, Al4C3 0.0000
 slack eV: Al 4.2775, C 0.0000, Al2O3 0.0000, AlOOH 0.2487, Al4C3 15.1100
 lam Al,O,C,H eV: -4.2775, -2.2817, 0.0000, -0.1679
w = 15 mol: present Al2O3
 gas mol: H2 5.6608, H2O 9.1703, CH4 4.5845, CO 0.0013, CO2 1.4142
 solid mol: Al 0.0000, C 0.0000, Al2O3 1.0000, AlOOH 0.0000, Al4C3 0.0000
 slack eV: Al 4.3262, C 0.0177, Al2O3 0.0000, AlOOH 0.2353, Al4C3 15.3578
 lam Al,O,C,H eV: -4.3262, -2.2492, -0.0177, -0.1707
direct check: max amount error 4.1e-08 mol
direct check: max G/kT error 7.7e-08 mol
barrier tau 0.01 mol, gap/kT 0.060000 mol
finite-difference error in lam: 5.2e-07 kT
forced Al4C3 cost: 15.3580 eV per formula
graphite vanishes at w = 10.484 mol (3.495 x stoich.)
graphite at w*-0.5, w*+0.5: 0.1542, 1.8e-07 mol
oxide-free trial, w=15: present Al4C3
 slack Al2O3 -7.736, AlOOH -3.637 eV
exchange only, w=6: rank 3, Al2O3 1.0000, CH4 6.0000, H2O 3.0000 mol
 slack AlOOH 0.2413, Al4C3 15.1427 eV
graphite omitted, w=6: supersaturation 0.0357 eV per C
w* at 450 K, 550 K: 7.67, 13.77 mol
w* at 10 Torr: 6.61 mol
w* for CH4 energy -0.05, +0.05 eV: 6.19, 19.54 mol
w* for H2O energy -0.05, +0.05 eV: 25.17, 6.38 mol
w* for CO2 energy -0.05, +0.05 eV: 7.81, 15.54 mol
heat capacity (rough 0.25 meV/K): CH4 shift 0.0142 eV, w* 12.48 mol
disordered carbon +0.1 eV (rough): w* 3.75 mol
gas nonideality |B|p/RT (B rough -200 cm3/mol): 6.4e-06
film 1 nm, rough 1 J/m2, 3 g/cm3: +0.352 eV per Al2O3
 w=15: present Al2O3, AlOOH slack 0.0591 eV
```
